# Carter-Valensi Shell Growth and Its Ginstling-Brounshtein Limit: test program

```python
# RESULT UNDER TEST: diffusion-controlled conversion of a sphere whose product
# occupies z times the volume of the solid consumed (Carter-Valensi):
#   G(a,z) = {z-[1+(z-1)a]^(2/3)-(z-1)(1-a)^(2/3)}/(z-1) = 2 k t / r0^2,
# with the limit 1-2a/3-(1-a)^(2/3) at z=1 (Ginstling-Brounshtein).
# a: converted fraction; r0: initial radius; r1: core radius; r2: outer radius;
# k = D C/N: D diffusivity, C surface concentration of dissolved oxidant,
# N oxidant molecules used per volume of solid consumed.
# Flat film of thickness X: X^2 + A X = B t, with B = 2 z k and A = 2 D/k_s,
# k_s being the rate constant of the reaction at the core surface.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq


def ginstling(a):
    return 1 - 2 * a / 3 - (1 - a) ** (2 / 3)


def carter(a, z):
    if z == 1:
        return ginstling(a)
    e = z - 1
    return (z - (1 + e * a) ** (2 / 3) - e * (1 - a) ** (2 / 3)) / e


def outer_radius(r1, z, r0=1.0):
    return (z * r0**3 + (1 - z) * r1**3) ** (1 / 3)


# --- Test: integrated rate law against nested quadrature of shell resistance
def time_by_quadrature(a, z):
    """k t / r0^2 from the numerically integrated resistance of the shell."""
    def slowness(r1):
        resistance = quad(lambda r: 1 / r**2, r1, outer_radius(r1, z),
                          epsabs=1e-13, epsrel=1e-11)[0]
        return r1**2 * resistance
    return quad(slowness, (1 - a) ** (1 / 3), 1, epsabs=1e-12, epsrel=1e-9)[0]


worst_law = 0.0
for ratio in (0.6, 1, 1.3, 2.2, 3.5):
    for a in (0.1, 0.5, 0.9, 0.999):
        numeric = 2 * time_by_quadrature(a, ratio)
        worst_law = max(worst_law, abs(numeric / carter(a, ratio) - 1))
assert worst_law < 1e-7

# --- Test: limit of volume ratio one, and the first correction to it
a_s, e_s = sp.symbols("a e", positive=True)
power = sp.Rational(2, 3)
growth = sp.series((1 + e_s * a_s) ** power, e_s, 0, 3).removeO()
expanded = sp.expand((1 + e_s - growth - e_s * (1 - a_s) ** power) / e_s)
limit_form = 1 - 2 * a_s / 3 - (1 - a_s) ** power
assert sp.simplify(expanded.subs(e_s, 0) - limit_form) == 0
assert sp.simplify(sp.diff(expanded, e_s) - a_s**2 / 9) == 0

# --- Test: thin shell obeys X^2 = 2 z k t (time taken from quadrature)
for ratio in (0.6, 1, 2.2):
    a = 1e-3
    r1 = (1 - a) ** (1 / 3)
    thickness = outer_radius(r1, ratio) - r1
    flat = thickness**2 / (2 * ratio * time_by_quadrature(a, ratio))
    assert abs(flat - 1) < 2e-3   # remaining curvature is of order a


# --- Inputs of the example (rough typical values); lengths nm, times h
T = 1473.0               # K
r0 = 2000.0              # nm
B = 45000.0              # nm^2/h
A = 40.0                 # nm
C_cm = 5e16              # dissolved O2 per cm^3
eta = 1e12               # Pa s, silica viscosity
rho_si, rho_ox = 2.33, 2.20          # g/cm^3
m_si, m_ox = 28.085, 60.083          # g/mol
N_si = rho_si * const.N_A / m_si * 1e-21   # O2 used per nm^3 of silicon
N_ox = rho_ox * const.N_A / m_ox * 1e-21   # O2 held per nm^3 of oxide
z = N_si / N_ox
k = B / (2 * z)
C = C_cm * 1e-21
D = B * N_ox / (2 * C)
k_s = 2 * D / A


def hours(a):
    return r0**2 * carter(a, z) / (2 * k)


def linear_hours(a):
    return z * A * r0 * (1 - (1 - a) ** (1 / 3)) / B


# --- Test: ratio to the equal-volume law starts at z and falls steadily
grid = np.linspace(0.01, 1, 100)
ratios = carter(grid, z) / ginstling(grid)
assert np.all(np.diff(ratios) < 0)
assert abs(carter(1e-3, z) / ginstling(1e-3) / z - 1) < 2e-3
end_ratio = 3 * (z - z ** (2 / 3)) / (z - 1)
assert abs(ratios[-1] - end_ratio) < 1e-10


# --- Test: finite reaction rate, from the solved concentration profile
def mixed_slowness(r1):
    r2 = outer_radius(r1, z, r0)
    # profile c = u + w/r: flux into core equals reaction; c(r2) = C
    matrix = np.array([[k_s, k_s / r1 + D / r1**2], [1, 1 / r2]])
    u, w = np.linalg.solve(matrix, np.array([0, C]))
    return N_si / (k_s * (u + w / r1))


for a in (0.1, 0.5, 0.9):
    direct = quad(mixed_slowness, r0 * (1 - a) ** (1 / 3), r0,
                  epsrel=1e-9)[0]
    assert abs(direct / (hours(a) + linear_hours(a)) - 1) < 1e-6


# --- Test: quasi-steady step against full diffusion with storage and flow
def transient_time(delta, a_start, a_end, n=80):
    """Units r0 = D = C = 1, so k = delta; time between two conversions."""
    x = np.linspace(0, 1, n + 1)
    h = 1 / n
    start, end = (1 - a_start) ** (1 / 3), (1 - a_end) ** (1 / 3)
    edge = outer_radius(start, z)
    r = start + x * (edge - start)
    profile = (1 / start - 1 / r) / (1 / start - 1 / edge)

    def rhs(t, y):
        r1 = y[-1]
        r2 = outer_radius(r1, z)
        width = r2 - r1
        c = np.concatenate(([0.0], y[:-1], [1.0]))
        core_speed = -delta * (4 * c[1] - c[2]) / (2 * h * width)
        q = -(z - 1) * r1**2 * core_speed
        edge_speed = q / r2**2
        rr = r1 + x[1:-1] * width
        slope = (c[2:] - c[:-2]) / (2 * h * width)
        curve = (c[2:] - 2 * c[1:-1] + c[:-2]) / (h * width) ** 2
        mesh_speed = core_speed + x[1:-1] * (edge_speed - core_speed)
        dc = curve + (2 / rr - q / rr**2 + mesh_speed) * slope
        return np.append(dc, core_speed)

    def reached(t, y):
        return y[-1] - end
    reached.terminal = True
    sol = solve_ivp(rhs, (0, 10 / delta), np.append(profile[1:-1], start),
                    method="BDF", events=reached, rtol=1e-7, atol=1e-9)
    assert len(sol.t_events[0]) == 1
    return sol.t_events[0][0]


deviations = []
for delta in (0.02, 0.01):
    quasi = (carter(0.6, z) - carter(0.05, z)) / (2 * delta)
    deviations.append(transient_time(delta, 0.05, 0.6) / quasi - 1)
assert 0 < deviations[1] < z * 0.01
assert 1.8 < deviations[0] / deviations[1] < 2.2   # error linear in dilution
storage_coefficient = deviations[1] / (z * 0.01)
storage_error = storage_coefficient * C / N_ox

# --- Test: force balance of the Newtonian shell with flow v = q/r^2
r_s, q_s, eta_s, R_s = sp.symbols("r q eta R", positive=True)
v_s = q_s / r_s**2
tension_s = 4 * eta_s * q_s / R_s**3
radial = tension_s + 2 * eta_s * sp.diff(v_s, r_s)
hoop = tension_s + 2 * eta_s * v_s / r_s
assert sp.simplify(sp.diff(radial, r_s) + 2 * (radial - hoop) / r_s) == 0
assert sp.simplify(radial.subs(r_s, R_s)) == 0
assert sp.simplify((radial + 2 * hoop) / 3 - tension_s) == 0

eta_h = eta / 3600       # Pa h, to match rates per hour


def flow_strength(r1):
    r2 = outer_radius(r1, z, r0)
    return (z - 1) * k * r1 * r2 / (r2 - r1)


def shell_tension(r1):
    return 4 * eta_h * flow_strength(r1) / outer_radius(r1, z, r0) ** 3


def core_pressure(r1):
    r2 = outer_radius(r1, z, r0)
    return 4 * eta_h * flow_strength(r1) * (1 / r1**3 - 1 / r2**3)


# --- Test: time integral of the tension equals 4 eta ln(r2/r0)
r1_half = r0 * 0.5 ** (1 / 3)
impulse = quad(lambda r: shell_tension(r)
               * (r - r**2 / outer_radius(r, z, r0)) / k, r1_half, r0)[0]
impulse_law = 4 * eta_h * np.log(outer_radius(r1_half, z, r0) / r0)
assert abs(impulse / impulse_law - 1) < 1e-7

V_unit = 1e-27 / N_ox    # m^3 per SiO2 unit
pressure_scale = const.k * T / V_unit
stress_shift = 4 * eta_h * np.log(z) / 3 / pressure_scale
r_limit = brentq(lambda r: core_pressure(r) - pressure_scale, 1, 0.99 * r0)
a_limit = 1 - (r_limit / r0) ** 3
a_day = brentq(lambda a: hours(a) - 24, 1e-3, 1)

# --- Output
print("INPUTS (rough typical values, silicon in dry O2 at 1 atm)")
print(f"temperature = {T:.0f} K; initial radius r0 = {r0:.0f} nm")
print(f"B = {B:.0f} nm^2/h; A = {A:.0f} nm")
print(f"densities Si, SiO2 = {rho_si:.2f}, {rho_ox:.2f} g/cm^3")
print(f"molar masses Si, SiO2 = {m_si:.3f}, {m_ox:.3f} g/mol")
print(f"dissolved O2 = {C_cm:.1e} cm^-3; viscosity = {eta:.1e} Pa s")
print("DERIVED CONSTANTS")
print(f"volume ratio z = {z:.3f}")
print(f"k = B/(2z) = {k:.0f} nm^2/h")
print(f"O2 per volume of oxide = {N_ox * 1e21:.2e} cm^-3")
print(f"diffusivity D = {D * 1e-14 / 3600:.2e} cm^2/s")
print(f"final outer radius = {r0 * z ** (1 / 3):.0f} nm")
print("CONVERSION TABLE (CV Carter-Valensi, GB Ginstling-Brounshtein)")
for a in (0.1, 0.5, 0.9, 1.0):
    r1 = r0 * (1 - a) ** (1 / 3)
    r2 = outer_radius(r1, z, r0)
    print(f"a = {a:.1f}: r1 = {r1:.0f} nm, r2 = {r2:.0f} nm, "
          f"shell = {r2 - r1:.0f} nm")
    print(f"  G = {carter(a, z):.5f}, GB function = {ginstling(a):.5f}, "
          f"ratio = {carter(a, z) / ginstling(a):.3f}")
    print(f"  time CV = {hours(a):.2f} h, GB at same k = "
          f"{r0**2 * ginstling(a) / (2 * k):.2f} h, flat film of same "
          f"thickness = {(r2 - r1)**2 / B:.2f} h")
    print(f"  added by interface reaction = {linear_hours(a):.2f} h "
          f"({100 * linear_hours(a) / hours(a):.1f} % of CV)")
print(f"completion time CV = {hours(1.0) / 24:.2f} days")
print(f"GB completion if z = 1 is also put in B = 2zk: "
      f"{r0**2 * ginstling(1.0) / B:.2f} h")
print(f"converted fraction after 24 h (CV) = {a_day:.3f}")
print("NEGLECTED EFFECTS")
print(f"transient test: time excess = {100 * deviations[0]:.3f} % at "
      f"k/D = 0.02, {100 * deviations[1]:.3f} % at k/D = 0.01")
print(f"excess / (C/N_ox) = {storage_coefficient:.3f}")
print(f"C/N_ox in example = {C / N_ox:.2e}; time error = {storage_error:.1e}")
print(f"volume of one SiO2 unit = {V_unit * 1e27:.4f} nm^3")
print(f"pressure scale kT/volume = {pressure_scale / 1e6:.0f} MPa")
print(f"mean shell tension at a = 0.5: {shell_tension(r1_half)/1e6:.2f} MPa")
print(f"core pressure at a = 0.5: {core_pressure(r1_half) / 1e6:.2f} MPa")
print(f"completion time shift by tension (first order) = "
      f"-{stress_shift:.2f} h")
print(f"core pressure reaches the scale at r1 = {r_limit:.0f} nm, "
      f"a = {a_limit:.5f}")
print(f"CV time left at that point = {hours(1.0) - hours(a_limit):.2f} h")
print("CHECK")
print(f"largest relative gap, law against quadrature = {worst_law:.1e}")
print("all good")
```

Output:

```
INPUTS (rough typical values, silicon in dry O2 at 1 atm)
temperature = 1473 K; initial radius r0 = 2000 nm
B = 45000 nm^2/h; A = 40 nm
densities Si, SiO2 = 2.33, 2.20 g/cm^3
molar masses Si, SiO2 = 28.085, 60.083 g/mol
dissolved O2 = 5.0e+16 cm^-3; viscosity = 1.0e+12 Pa s
DERIVED CONSTANTS
volume ratio z = 2.266
k = B/(2z) = 9931 nm^2/h
O2 per volume of oxide = 2.21e+22 cm^-3
diffusivity D = 2.76e-08 cm^2/s
final outer radius = 2627 nm
CONVERSION TABLE (CV Carter-Valensi, GB Ginstling-Brounshtein)
a = 0.1: r1 = 1931 nm, r2 = 2081 nm, shell = 150 nm
  G = 0.00250, GB function = 0.00116, ratio = 2.145
  time CV = 0.50 h, GB at same k = 0.23 h, flat film of same thickness = 0.50 h
  added by interface reaction = 0.14 h (27.7 % of CV)
a = 0.5: r1 = 1587 nm, r2 = 2355 nm, shell = 768 nm
  G = 0.06456, GB function = 0.03671, ratio = 1.759
  time CV = 13.00 h, GB at same k = 7.39 h, flat film of same thickness = 13.10 h
  added by interface reaction = 0.83 h (6.4 % of CV)
a = 0.9: r1 = 928 nm, r2 = 2577 nm, shell = 1649 nm
  G = 0.26296, GB function = 0.18456, ratio = 1.425
  time CV = 52.96 h, GB at same k = 37.17 h, flat film of same thickness = 60.40 h
  added by interface reaction = 2.16 h (4.1 % of CV)
a = 1.0: r1 = 0 nm, r2 = 2627 nm, shell = 2627 nm
  G = 0.42716, GB function = 0.33333, ratio = 1.281
  time CV = 86.03 h, GB at same k = 67.13 h, flat film of same thickness = 153.34 h
  added by interface reaction = 4.03 h (4.7 % of CV)
completion time CV = 3.58 days
GB completion if z = 1 is also put in B = 2zk: 29.63 h
converted fraction after 24 h (CV) = 0.661
NEGLECTED EFFECTS
transient test: time excess = 1.951 % at k/D = 0.02, 0.982 % at k/D = 0.01
excess / (C/N_ox) = 0.433
C/N_ox in example = 2.27e-06; time error = 9.8e-07
volume of one SiO2 unit = 0.0454 nm^3
pressure scale kT/volume = 448 MPa
mean shell tension at a = 0.5: 5.21 MPa
core pressure at a = 0.5: 11.80 MPa
completion time shift by tension (first order) = -0.68 h
core pressure reaches the scale at r1 = 183 nm, a = 0.99923
CV time left at that point = 1.61 h
CHECK
largest relative gap, law against quadrature = 1.6e-13
all good
```
